# Onset of remote-phonon emission in one parabolic subband: a numerical check

```python
"""Remote-phonon scattering in one parabolic two-dimensional subband.

Result under test: the emission rate is zero below the phonon energy hw and
jumps there to exp(hw/kT) times the absorption rate of an electron at E = 0.
Symbols: k0 = wave number at kinetic energy hw; N = Bose occupation;
C(q) = area * |matrix element|^2 in eV^2 nm^2; d = distance from the electron
sheet to the polar oxide. Energies in eV, lengths in nm, rates in 1/s.
Material parameters are round, rough values for silicon under hafnium oxide.
coupling(q) gives the interlayer the permittivity of silicon.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import ai_zeros

hbar = sc.hbar / sc.e                              # eV s
hbar2_m0 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18     # eV nm^2
e2_eps0 = sc.e / sc.epsilon_0 * 1e9                # eV nm
k_B = sc.k / sc.e                                  # eV/K

hw, temperature, mass = 0.020, 300.0, 0.19
eps_si, eps_inter, eps_high, eps_low = 11.7, 3.9, 6.5, 22.0
interlayer, depth = 3.0, 1.5
d = interlayer + depth
kT = k_B * temperature
kinetic = hbar2_m0 / (2 * mass)                    # E = kinetic * k^2
k0 = np.sqrt(hw / kinetic)
N = 1 / np.expm1(hw / kT)
factor = np.exp(hw / kT)


def coupling(q, distance=d):
    strength = 1 / (eps_si + eps_high) - 1 / (eps_si + eps_low)
    return e2_eps0 * hw / (2 * q) * strength * np.exp(-2 * q * distance)


# Phonon factors from an explicit thermal sum over number states
n = np.arange(400)
weights = np.exp(-n * hw / kT)
weights /= weights.sum()
ladder_absorb = np.sum(weights * n)
ladder_emit = np.sum(weights * (n + 1))
assert abs(ladder_absorb / N - 1) < 1e-10
assert abs(ladder_emit / ladder_absorb / factor - 1) < 1e-10


def rate_from_sum(energy, sign, width=1e-4, points=2000):
    """Golden-rule sum over final states; sign +1 absorbs, -1 emits."""
    final = energy + sign * hw
    k_max = np.sqrt((max(final, 0.0) + 10 * width) / kinetic)
    step = 2 * k_max / points
    axis = -k_max + (np.arange(points) + 0.5) * step
    kx, ky = axis[:, None], axis[None, :]
    mismatch = (kinetic * (kx**2 + ky**2) - final) / width
    delta = np.exp(-0.5 * mismatch**2) / (width * np.sqrt(2 * np.pi))
    q = np.sqrt((kx - np.sqrt(energy / kinetic))**2 + ky**2)
    occupation = ladder_absorb if sign > 0 else ladder_emit
    total = np.sum(coupling(q) * delta) * step**2 / (4 * np.pi**2)
    return 2 * np.pi / hbar * occupation * total


def rate_from_angle(energy, sign):
    """Derived formula: one angular integral and a step for emission."""
    final = energy + sign * hw
    if final < 0:
        return 0.0
    k, kf = np.sqrt(energy / kinetic), np.sqrt(final / kinetic)
    integral = 2 * quad(lambda a: coupling(
        np.sqrt(k * k + kf * kf - 2 * k * kf * np.cos(a))), 0, np.pi)[0]
    occupation = N if sign > 0 else N + 1
    return occupation * integral / (4 * np.pi * kinetic * hbar)


# Closed forms at the two special energies: m C(k0) N / hbar^3 and N -> N+1
absorb_zero = coupling(k0) * N / (2 * kinetic * hbar)
emit_threshold = coupling(k0) * (N + 1) / (2 * kinetic * hbar)
sum_absorb_zero = rate_from_sum(0.0, +1)
assert abs(sum_absorb_zero / absorb_zero - 1) < 1e-3

sum_below = rate_from_sum(hw - 1e-3, -1)
assert sum_below < 1e-6 * absorb_zero

# Jump height: quadratic extrapolation of direct sums to zero excess energy
r1, r2, r3 = [rate_from_sum(hw + x, -1) for x in (0.5e-3, 1e-3, 1.5e-3)]
jump_sum = 3 * r1 - 3 * r2 + r3
ratio_sum = jump_sum / sum_absorb_zero
assert abs(ratio_sum / factor - 1) < 4e-3          # extrapolation error

# The same factor links E + hw and E at a general energy
pair_ratio = rate_from_sum(0.010 + hw, -1) / rate_from_sum(0.010, +1)
assert abs(pair_ratio / factor - 1) < 2e-3

absorb_threshold = rate_from_angle(hw, +1)
assert abs(rate_from_sum(hw, +1) / absorb_threshold - 1) < 2e-3
assert abs(rate_from_angle(hw + 1e-3, -1) / r2 - 1) < 2e-3
same_energy_ratio = emit_threshold / absorb_threshold
assert abs(same_energy_ratio / factor - 1) > 0.05  # a different quantity


def sheet_interaction(q, eps_middle, eps_oxide):
    """Coulomb interaction in the sheet (eV nm^2) from boundary conditions."""
    source = e2_eps0 / (2 * eps_si * q)
    s, t = source * np.exp(-q * depth), np.exp(-q * interlayer)
    matrix = np.array([[1, -1, -t, 0],
                       [eps_si, eps_middle, -eps_middle * t, 0],
                       [0, t, 1, -1],
                       [0, -eps_middle * t, eps_middle, eps_oxide]])
    reflected = np.linalg.solve(matrix, [-s, eps_si * s, 0, 0])[0]
    return source + reflected * np.exp(-q * depth)


def coupling_layers(q, eps_middle):
    return hw / 2 * (sheet_interaction(q, eps_middle, eps_high)
                     - sheet_interaction(q, eps_middle, eps_low))


for q_test in (0.5 * k0, k0, 2 * k0):
    assert abs(coupling_layers(q_test, eps_si) / coupling(q_test) - 1) < 1e-8
# Energy shift of a linearly displaced oscillator, in units of hw
g_test = 0.3
shift = eigh_tridiagonal(np.arange(40.0), g_test * np.sqrt(np.arange(1, 40.0)),
                         select='i', select_range=(0, 0))[0][0]
assert abs(shift + g_test**2) < 1e-9

# Degeneracy at a given sheet density, two valleys and two spins, with all
# electrons placed in the lowest subband
sheet_density = 0.01                               # nm^-2 = 1e12 cm^-2
dos = 2 / (2 * np.pi * kinetic)                    # 1/(eV nm^2)
mu = kT * np.log(np.expm1(sheet_density / (dos * kT)))


def fermi(energy):
    return 1 / (1 + np.exp((energy - mu) / kT))


filled = quad(lambda x: dos * fermi(x), 0, 40 * kT)[0]
assert abs(filled / sheet_density - 1) < 1e-6
blocked_ratio = factor * (1 - fermi(hw)**0 * fermi(0)) / (1 - fermi(hw))
assert abs(blocked_ratio / (fermi(0) / fermi(hw)) - 1) < 1e-10

# Nonparabolic band E(1 + alpha E) = kinetic k^2: final-state density changes
alpha = 0.5                                        # 1/eV


def k_squared(energy):
    return energy * (1 + alpha * energy) / kinetic


h = 1e-5
dos_ratio = ((k_squared(h) - k_squared(-h))
             / (k_squared(hw + h) - k_squared(hw - h)))
assert abs(dos_ratio * (1 + 2 * alpha * hw) - 1) < 1e-6
nonparabolic_ratio = factor * dos_ratio

# Subbands of a triangular well, by diagonalization and by Airy zeros
field, mass_z = 0.05, 0.92                         # V/nm, m0
grid_step = 0.01
z = grid_step * np.arange(1, 2500)
hop = hbar2_m0 / (2 * mass_z * grid_step**2)
levels, states = eigh_tridiagonal(2 * hop + field * z,
                                  -hop * np.ones(len(z) - 1),
                                  select='i', select_range=(0, 1))
zeros = -ai_zeros(2)[0]


def airy_scale(m):
    return (hbar2_m0 / (2 * m) * field**2)**(1 / 3)


assert np.allclose(levels, airy_scale(mass_z) * zeros, rtol=1e-3)
spacing = levels[1] - levels[0]
other_valley = airy_scale(mass) * zeros[0] - levels[0]
assert min(spacing, other_valley) > hw
density = states[:, 0]**2
mean_depth = np.sum(density * z)
thickness_factor = (np.sum(density * np.exp(-k0 * z))
                    / np.exp(-k0 * depth))**2

# Factors common to both rates, and the lifetime broadening of the step by this
# phonon alone; other scattering adds to it. Screening is the static, long-wave
# value for a thin sheet. The reduced broadening is a rough estimate, since it
# applies the factors at k0 to all three rates.
contrast_factor = coupling_layers(k0, eps_inter) / coupling(k0)
dielectric = 1 + sheet_interaction(k0, eps_inter, eps_high) * dos * fermi(0)
screening_factor = dielectric**-2
broadening = hbar * (emit_threshold + absorb_threshold + absorb_zero)
broadening_reduced = broadening * contrast_factor * screening_factor
thin_d = 1.0 + depth
thin_emission = emit_threshold * coupling(k0, thin_d) / coupling(k0)

print(f"phonon energy: {hw*1e3:.1f} meV")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT*1e3:.3f} meV")
print(f"phonon energy / kT: {hw/kT:.4f}")
print(f"Bose occupation N: {N:.4f}")
print(f"factor exp(hw/kT): {factor:.4f}")
for T_use in (250, 350, 400):
    print(f"factor at {T_use} K: {np.exp(hw/(k_B*T_use)):.3f}")
print(f"in-plane mass: {mass:.2f} m0")
print(f"wave number k0: {k0:.4f} 1/nm")
print(f"permittivities Si, interlayer: {eps_si}, {eps_inter}")
print(f"oxide permittivity above, below mode: {eps_high}, {eps_low}")
print(f"interlayer, electron depth, d: {interlayer}, {depth}, {d} nm")
print(f"coupling C(k0): {coupling(k0)*1e6:.1f} meV^2 nm^2")
print(f"absorption rate at E=0: {absorb_zero*1e-12:.3f} 1/ps")
print(f"emission rate just above threshold: {emit_threshold*1e-12:.3f} 1/ps")
print(f"direct sum, absorption at E=0: {sum_absorb_zero*1e-12:.3f} 1/ps")
print(f"direct sum, emission 1 meV below: {sum_below*1e-12:.1e} 1/ps")
print(f"direct sum, emission 1 meV above: {r2*1e-12:.3f} 1/ps")
print(f"direct sum, extrapolated jump: {jump_sum*1e-12:.3f} 1/ps")
print(f"direct sum, jump ratio: {ratio_sum:.4f}")
print(f"direct sum, ratio for 30 and 10 meV: {pair_ratio:.4f}")
print(f"absorption rate at E=hw: {absorb_threshold*1e-12:.3f} 1/ps")
print(f"emission/absorption, both at E=hw: {same_energy_ratio:.3f}")
print(f"sheet density: {sheet_density*1e14:.1e} 1/cm^2")
print(f"band-edge filling f(0): {fermi(0):.3f}")
print(f"filling f(hw): {fermi(hw):.3f}")
print(f"ratio with Pauli blocking: {blocked_ratio:.3f}")
print(f"nonparabolicity: {alpha:.1f} 1/eV")
print(f"ratio with nonparabolic density: {nonparabolic_ratio:.3f}")
print(f"silicon field: {field*10:.2f} MV/cm")
print(f"interlayer field: {field*10*eps_si/eps_inter:.2f} MV/cm")
print(f"mass normal to interface: {mass_z:.2f} m0")
print(f"next subband, same valleys: {spacing*1e3:.1f} meV higher")
print(f"lowest subband, other valleys: {other_valley*1e3:.1f} meV higher")
print(f"mean electron depth in well: {mean_depth:.2f} nm")
print(f"common factor, layer thickness: {thickness_factor:.3f}")
print(f"common factor, interlayer permittivity: {contrast_factor:.3f}")
print(f"common factor, long-wave static screening: {screening_factor:.3f}")
print(f"step broadening by this phonon, unscreened: {broadening*1e3:.2f} meV")
print(f"same, last two factors applied: {broadening_reduced*1e3:.2f} meV")
print(f"1 nm interlayer as Si, emission rate: {thin_emission*1e-12:.1f} 1/ps")
print(f"1 nm interlayer as Si, hbar*rate: {hbar*thin_emission*1e3:.1f} meV")
print("OK")
```

Printed output:

```
phonon energy: 20.0 meV
temperature: 300 K
thermal energy kT: 25.852 meV
phonon energy / kT: 0.7736
Bose occupation N: 0.8564
factor exp(hw/kT): 2.1676
factor at 250 K: 2.530
factor at 350 K: 1.941
factor at 400 K: 1.786
in-plane mass: 0.19 m0
wave number k0: 0.3158 1/nm
permittivities Si, interlayer: 11.7, 3.9
oxide permittivity above, below mode: 6.5, 22.0
interlayer, electron depth, d: 3.0, 1.5, 4.5 nm
coupling C(k0): 844.0 meV^2 nm^2
absorption rate at E=0: 2.738 1/ps
emission rate just above threshold: 5.936 1/ps
direct sum, absorption at E=0: 2.739 1/ps
direct sum, emission 1 meV below: 5.0e-23 1/ps
direct sum, emission 1 meV above: 6.237 1/ps
direct sum, extrapolated jump: 5.937 1/ps
direct sum, jump ratio: 2.1678
direct sum, ratio for 30 and 10 meV: 2.1676
absorption rate at E=hw: 4.219 1/ps
emission/absorption, both at E=hw: 1.407
sheet density: 1.0e+12 1/cm^2
band-edge filling f(0): 0.216
filling f(hw): 0.113
ratio with Pauli blocking: 1.915
nonparabolicity: 0.5 1/eV
ratio with nonparabolic density: 2.125
silicon field: 0.50 MV/cm
interlayer field: 1.50 MV/cm
mass normal to interface: 0.92 m0
next subband, same valleys: 82.2 meV higher
lowest subband, other valleys: 76.0 meV higher
mean electron depth in well: 1.46 nm
common factor, layer thickness: 1.066
common factor, interlayer permittivity: 0.612
common factor, long-wave static screening: 0.251
step broadening by this phonon, unscreened: 8.49 meV
same, last two factors applied: 1.31 meV
1 nm interlayer as Si, emission rate: 21.0 1/ps
1 nm interlayer as Si, hbar*rate: 13.8 meV
OK
```
